# Catalytic turnover and acid regeneration in resist deprotection: asymptotic limits: verification in Python

```python
"""Catalytic turnover in a chemically amplified resist.

Result under test: sites consumed per initial acid N = M0*x/H0, with
  M0 protected-site density, x acid-driven conversion, H0 acid density.
If one act ties up one acid, at least N-1 regenerations per acid are
needed, and the survival probability per act must be at least 1-1/N.
Densities are in nm^-3 and times in s.
"""
import random
import numpy as np
from scipy.constants import N_A
from scipy.integrate import simpson, solve_ivp

# Round model parameters
mass_density = 1.2         # g/cm^3
unit_molar_mass = 180.0    # g/mol, mean over all repeat units
protected_fraction = 0.5
conversion = 0.5
acid_density = 0.02        # nm^-3
bake_time = 60.0           # s

NM3_PER_CM3 = 1e21
NM3_PER_LITRE = 1e24
unit_density = mass_density * N_A / unit_molar_mass / NM3_PER_CM3
site_density = protected_fraction * unit_density
consumed_density = site_density * conversion
turnover = consumed_density / acid_density
min_regenerations = turnover - 1
ceiling = acid_density / site_density
min_survival = 1 - 1 / turnover

# Rate model: acid + site -> complex -> product + acid
k_bind = 0.6               # nm^3/s
k_release = 20.0           # 1/s
k_background = 0.002       # 1/s, acid-free deprotection


def bake(release, background):
    """Integrate until the target conversion or 400 s.

    Returns end time, conversion, and per initial acid the numbers of
    acid-driven acts, releases and acid-free deprotections.
    """
    def rates(t, y):
        sites, free, bound = y
        binding = k_bind * free * sites
        freed = release * bound
        return [-binding - background * sites,
                freed - binding, binding - freed]

    def target(t, y):
        return y[0] - (1 - conversion) * site_density
    target.terminal = True

    run = solve_ivp(rates, (0, 400), [site_density, acid_density, 0.0],
                    method="Radau", rtol=1e-8, atol=1e-11,
                    dense_output=True, events=target)
    assert run.success
    t = np.linspace(0, run.t[-1], 20001)
    sites, free, bound = run.sol(t)
    acts = simpson(k_bind * free * sites, x=t) / acid_density
    releases = simpson(release * bound, x=t) / acid_density
    thermal = simpson(background * sites, x=t) / acid_density
    reached = 1 - run.y[0, -1] / site_density
    return run.t[-1], reached, acts, releases, thermal


# Quadrature of event rates against the density formula
time_cat, x_cat, acts_cat, releases_cat, _ = bake(k_release, 0.0)
assert time_cat < 400 and abs(x_cat - conversion) < 1e-6
assert abs(acts_cat - turnover) < 1e-3 * turnover
assert min_regenerations <= releases_cat <= turnover

# Release switched off: conversion stops at the stoichiometric ceiling
_, x_stop, acts_stop, _, _ = bake(0.0, 0.0)
assert abs(x_stop - ceiling) < 1e-5
assert abs(acts_stop - 1) < 1e-3

# Acid-free deprotection makes the uncorrected formula overcount
time_bg, x_bg, acts_bg, _, thermal_bg = bake(k_release, k_background)
assert time_bg < 400 and abs(x_bg - conversion) < 1e-6
assert acts_bg < 0.95 * turnover
assert abs(acts_bg - (turnover - thermal_bg)) < 1e-3 * turnover


def simulate(survival, n_acids, rng):
    """Individual acids attack random sites until all acids are lost."""
    n_sites = round(n_acids * site_density / acid_density)
    protected = bytearray(b"\x01") * n_sites
    active = n_acids
    consumed = 0
    while active and consumed < n_sites:
        site = int(rng.random() * n_sites)
        if protected[site]:
            protected[site] = 0
            consumed += 1
            if rng.random() >= survival:
                active -= 1
    assert active == 0         # sites were not exhausted first
    return consumed / n_acids, consumed / n_sites


rng = random.Random(12345)
n_acids = 10000
simulated = []
for p in (0.0, 0.9, min_survival):
    mean_acts, x_sim = simulate(p, n_acids, rng)
    predicted = 1 / (1 - p)
    standard_error = np.sqrt(p) / (1 - p) / np.sqrt(n_acids)
    # Five standard errors of the random sample
    assert abs(mean_acts - predicted) <= 5 * standard_error + 1e-9
    simulated.append((p, predicted, mean_acts, x_sim))

print("INPUTS (round model parameters)")
print(f"film mass density: {mass_density:.1f} g/cm^3")
print(f"mean molar mass per repeat unit: {unit_molar_mass:.0f} g/mol")
print(f"protected fraction of units: {protected_fraction:.2f}")
print(f"conversion: {conversion:.2f}")
print(f"acid density: {acid_density:.3f} nm^-3")
print(f"bake time: {bake_time:.0f} s")
print("ESTIMATE")
print(f"repeat-unit density: {unit_density:.3f} nm^-3")
print(f"protected-site density: {site_density:.3f} nm^-3")
site_molar = site_density * NM3_PER_LITRE / N_A
acid_molar = acid_density * NM3_PER_LITRE / N_A
print(f"protected-site concentration: {site_molar:.2f} mol/L")
print(f"acid concentration: {acid_molar:.4f} mol/L")
print(f"consumed-site density: {consumed_density:.3f} nm^-3")
print(f"volume per acid: {1 / acid_density:.1f} nm^3")
print(f"cube edge of that volume: {acid_density ** (-1 / 3):.2f} nm")
print(f"protected sites per acid: {site_density / acid_density:.1f}")
print(f"turnover N: {turnover:.1f} sites per acid")
print(f"least regenerations: {min_regenerations:.1f} per acid")
print(f"conversion ceiling, no regeneration: {100 * ceiling:.2f} %")
print(f"least survival probability per act: {min_survival:.4f}")
print(f"largest loss probability per act: {1 / turnover:.4f}")
print(f"mean interval between acts: {bake_time / turnover:.2f} s")
for factor in (0.5, 2.0):
    h = factor * acid_density
    print(f"turnover at acid density {h:.3f} nm^-3: "
          f"{consumed_density / h:.1f}")
print("RATE-EQUATION TEST")
print(f"binding constant: {k_bind:.1f} nm^3/s")
print(f"release constant: {k_release:.0f} 1/s")
print(f"time to target conversion: {time_cat:.1f} s")
print(f"acts per acid, from flux: {acts_cat:.2f}")
print(f"releases per acid, from flux: {releases_cat:.2f}")
print(f"final conversion, release off: {100 * x_stop:.2f} %")
print(f"acid-free rate constant: {k_background:.3f} 1/s")
print(f"with it, time to target conversion: {time_bg:.1f} s")
print(f"with it, acid-driven acts per acid: {acts_bg:.2f}")
print(f"with it, acid-free events per acid: {thermal_bg:.2f}")
print(f"RANDOM SIMULATION ({n_acids} acids)")
for p, predicted, mean_acts, x_sim in simulated:
    print(f"survival {p:.4f}: predicted {predicted:.2f}, simulated "
          f"{mean_acts:.2f} acts per acid, conversion {100 * x_sim:.2f} %")
print("done: every assertion held")
```

Output:

```
INPUTS (round model parameters)
film mass density: 1.2 g/cm^3
mean molar mass per repeat unit: 180 g/mol
protected fraction of units: 0.50
conversion: 0.50
acid density: 0.020 nm^-3
bake time: 60 s
ESTIMATE
repeat-unit density: 4.015 nm^-3
protected-site density: 2.007 nm^-3
protected-site concentration: 3.33 mol/L
acid concentration: 0.0332 mol/L
consumed-site density: 1.004 nm^-3
volume per acid: 50.0 nm^3
cube edge of that volume: 3.68 nm
protected sites per acid: 100.4
turnover N: 50.2 sites per acid
least regenerations: 49.2 per acid
conversion ceiling, no regeneration: 1.00 %
least survival probability per act: 0.9801
largest loss probability per act: 0.0199
mean interval between acts: 1.20 s
turnover at acid density 0.010 nm^-3: 100.4
turnover at acid density 0.040 nm^-3: 25.1
RATE-EQUATION TEST
binding constant: 0.6 nm^3/s
release constant: 20 1/s
time to target conversion: 60.3 s
acts per acid, from flux: 50.18
releases per acid, from flux: 50.16
final conversion, release off: 1.00 %
acid-free rate constant: 0.002 1/s
with it, time to target conversion: 51.3 s
with it, acid-driven acts per acid: 42.74
with it, acid-free events per acid: 7.44
RANDOM SIMULATION (10000 acids)
survival 0.0000: predicted 1.00, simulated 1.00 acts per acid, conversion 1.00 %
survival 0.9000: predicted 10.00, simulated 9.93 acts per acid, conversion 9.90 %
survival 0.9801: predicted 50.18, simulated 49.85 acts per acid, conversion 49.66 %
done: every assertion held
```
